# Acoustic-phonon mobility: Boltzmann solution and displaced Maxwellian compared: a numerical check

```python
"""
Result under test: for 3D Maxwellian electrons with 1/tau = sqrt(x)/tau0,
x = E/kT, the exact mobility of the linearised Boltzmann equation exceeds the
rigidly displaced Maxwellian estimate by the factor 32/(9 pi).
Symbols: y = sqrt(x) = speed / sqrt(2kT/m); c = cosine to the force;
phi = relative change of the distribution; reduced mobility = mu/(e tau0/m).
The example is the acoustic deformation-potential channel of GaAs at 30 K,
with rough typical parameters. SI units inside, engineering units in print.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy.special import gamma
import scipy.constants as sc

pi, hbar, e, kB = np.pi, sc.hbar, sc.e, sc.k


def nodes(n, a, b):
    t, w = leggauss(n)
    return a + (b - a) * (t + 1) / 2, w * (b - a) / 2


def current_average(g, y, w):
    """Average with weight x^(3/2) exp(-x) dx, written in y."""
    p = w * y**4 * np.exp(-y * y)
    return np.sum(p * g) / np.sum(p)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------- reduced problem: solve the collision operator itself ----------
y, wy = nodes(160, 0.0, 7.0)
c, wc = leggauss(8)
maxwell = wy * y**2 * np.exp(-y * y)
maxwell /= maxwell.sum()


def inner(f, g):
    return np.einsum("i,j,ij,ij->", maxwell, wc / 2, f, g)


def collide(phi):
    """Scattering out minus scattering in, uniform over each energy shell."""
    return y[:, None] * (phi - (phi @ (wc / 2))[:, None])


source = np.outer(y, c)
phi_exact = np.zeros_like(source)
for i, speed in enumerate(y):
    shell = speed * (np.eye(len(c)) - np.outer(np.ones(len(c)), wc / 2))
    phi_exact[i] = np.linalg.lstsq(shell, source[i], rcond=1e-10)[0]


def estimate(phi):
    return 2 * inner(source, phi)**2 / inner(phi, collide(phi))


exact = 2 * inner(source, phi_exact)
displaced = estimate(source)          # a rigid shift gives phi ~ v_z
factor = exact / displaced
assert np.allclose(phi_exact, c[None, :], atol=1e-9)   # no speed dependence
assert close(exact, 4 / (3 * np.sqrt(pi)), 1e-9)
assert close(displaced, 3 * np.sqrt(pi) / 8, 1e-9)
assert close(factor, 32 / (9 * pi), 1e-9)

# Variational bound: arbitrary trials, including other angular shapes
rng = np.random.default_rng(4)
best_random = 0.0
for _ in range(300):
    a = rng.normal(size=(4, 4))
    trial = sum(a[i, j] * np.outer(y**i, c**j)
                for i in range(4) for j in range(4))
    best_random = max(best_random, estimate(trial) / exact)
assert best_random <= 1 + 1e-10

# Better trials: v_z times polynomials in energy
ladder = []
for size in range(1, 5):
    basis = [np.outer(y**(2 * i + 1), c) for i in range(size)]
    A = np.array([[inner(f, collide(g)) for g in basis] for f in basis])
    b = np.array([inner(source, f) for f in basis])
    ladder.append(2 * b @ np.linalg.solve(A, b) / exact)
assert np.all(np.diff(ladder) > 0) and ladder[-1] < 1

# Momentum loss of a genuinely displaced Maxwellian (small finite shift)
shift = 0.01
shifted = np.exp(2 * shift * source - shift**2)
loss_per_shift = inner(source * y[:, None], shifted) / shift
assert close(1 / loss_per_shift, displaced, 1e-3)      # error of order shift^2

# Energy at which the exact and displaced perturbations cross
amplitude = inner(source, source) / inner(source, collide(source))
difference = phi_exact[:, -1] - amplitude * source[:, -1]
x_cross = np.interp(0.0, -difference, y)**2
assert difference[0] > 0 and close(x_cross, 64 / (9 * pi), 1e-6)

# Other power laws tau ~ x^r
power_factor = {}
for r in (-0.5, 0.0, 0.5):
    power_factor[r] = (current_average(y**(2 * r), y, wy)
                       * current_average(y**(-2 * r), y, wy))
    formula = gamma(2.5 + r) * gamma(2.5 - r) / gamma(2.5)**2
    assert close(power_factor[r], formula, 1e-9)

# ---------- GaAs example: rough typical parameters ----------
T, mass_ratio, Xi_eV = 30.0, 0.067, 8.0
density, v_sound = 5300.0, 5200.0      # kg/m3, m/s
K2 = 0.0027                            # averaged piezoelectric coupling
eps_s, eps_inf, E_LO_meV, gap_eV = 12.9, 10.9, 36.0, 1.5
n_free, n_imp = 5e19, 1e20             # 1/m3
field = 1.0                            # V/m
m, kT, Xi = mass_ratio * sc.m_e, kB * T, Xi_eV * e
c_l = density * v_sound**2
eps = eps_s * sc.epsilon_0
k_T = np.sqrt(2 * m * kT) / hbar
beta2 = e**2 * n_free / (eps * kT)     # Debye screening wavenumber squared


def momentum_rate(k, coupling, n):
    """Golden rule, elastic; coupling(q) = |M|^2 V; s = sin(angle/2)."""
    s, ws = nodes(n, 0.0, 1.0)
    states = m * k / (2 * pi**2 * hbar**2)
    return 2 * pi / hbar * states * ((coupling(2 * np.outer(k, s))
                                      * 4 * s**3) @ ws)


def acoustic(q):
    return Xi**2 * kT / c_l * np.ones_like(q)


def piezo(q):
    return e**2 * K2 * kT / (eps * q**2)


def impurity(q):
    return n_imp * e**4 / (eps**2 * (q**2 + beta2)**2)


def mobilities(n):
    """Exact and displaced mobility of each elastic channel and of the sum."""
    yy, ww = nodes(n, 0.0, 7.0)
    rates = [momentum_rate(k_T * yy, f, n) for f in (acoustic, piezo, impurity)]
    rates += [rates[0] + rates[1], sum(rates)]
    return np.array([[e / m * current_average(1 / g, yy, ww),
                      e / m / current_average(g, yy, ww)] for g in rates])


mu = mobilities(400)
mesh_shift = np.max(np.abs(mobilities(200)[-1] / mu[-1] - 1))
assert mesh_shift < 1e-3
tau0 = 1 / momentum_rate(np.array([k_T]), acoustic, 60)[0]
assert close(1 / tau0, Xi**2 * kT * m * k_T / (pi * hbar**3 * c_l), 1e-10)
mu_closed = (2 * np.sqrt(2 * pi) * e * hbar**4 * c_l
             / (3 * m**2.5 * kT**1.5 * Xi**2))
assert close(mu[0, 0], mu_closed, 1e-8)
assert close(mu[0, 0] / mu[0, 1], 32 / (9 * pi), 1e-8)
rate_pz = momentum_rate(np.array([k_T]), piezo, 60)[0]
assert close(rate_pz, e**2 * K2 * kT * m / (2 * pi * eps * hbar**3 * k_T), 1e-9)
g2 = 4 * k_T**2 / beta2
rate_imp = momentum_rate(np.array([k_T]), impurity, 400)[0]
rate_imp_closed = (n_imp * e**4 * m / (8 * pi * hbar**3 * eps**2 * k_T**3)
                   * (np.log(1 + g2) - g2 / (1 + g2)))
assert close(rate_imp, rate_imp_closed, 1e-6)
assert np.all(mu[:, 0] >= mu[:, 1])


# Acoustic phonons with their true energy and Planck occupation
def inelastic_loss(sound):
    """Mean momentum-loss rate of a slightly displaced Maxwellian."""
    k, kc = k_T * y[:, None], m * sound / hbar
    s, ws = nodes(80, 0.0, 1.0)
    total = np.zeros(len(y))
    for sign in (-1, 1):               # absorption, emission
        low = np.maximum(0.0, 2 * (kc - k)) if sign < 0 else 0 * k
        high = np.maximum(low, 2 * (k - sign * kc))
        q = np.maximum(low + (high - low) * s, 1.0)
        energy = hbar * sound * q
        occupation = 1 / np.expm1(energy / kT) + (sign > 0)
        coupling = Xi**2 * energy / (2 * c_l) * occupation
        lost = q / k * (q / (2 * k) + sign * kc / k)
        total += np.sum(m / (2 * pi * hbar**3 * k) * q * coupling * lost
                        * (high - low) * ws, axis=1)
    return current_average(total, y, wy)


loss_elastic = e / (m * mu[0, 1])
assert close(inelastic_loss(v_sound / 100), loss_elastic, 1e-4)
inelastic_shift = loss_elastic / inelastic_loss(v_sound) - 1
phonon_ratio = 2 * hbar * k_T * v_sound / kT

# Polar optical phonons: detailed balance needs absorption only
E_LO = E_LO_meV * 1e-3 * e
N_LO = 1 / np.expm1(E_LO / kT)
C_LO = e**2 * E_LO / (2 * sc.epsilon_0) * (1 / eps_inf - 1 / eps_s)
q0 = np.sqrt(2 * m * E_LO) / hbar
k_up = np.sqrt((k_T * y)**2 + q0**2)
rate_LO = C_LO * N_LO * np.sum(maxwell * k_up) / (3 * pi * hbar * kT)
# direct sum of absorption and emission losses for comparison
k = k_T * y
lost_abs = (2 * k * k_up - q0**2 * np.log((k_up + k) / (k_up - k))) / (2 * k**2)
direct = current_average(m * C_LO * N_LO / (2 * pi * hbar**3 * k) * lost_abs,
                         y, wy)
t, wt = nodes(160, 0.0, 6.0)           # t^2 = energy above threshold / kT
ye = np.sqrt(t**2 + E_LO / kT)
k, kd = k_T * ye, k_T * t
log_term = 2 * np.log((k + kd) / q0)   # equals ln((k+kd)/(k-kd))
lost_em = (2 * k * kd + q0**2 * log_term) / (2 * k**2)
weight = wt * t / ye * ye**4 * np.exp(-ye**2) / (3 * np.sqrt(pi) / 8)
direct += np.sum(weight * m * C_LO * (N_LO + 1) / (2 * pi * hbar**3 * k)
                 * lost_em)
assert close(direct, rate_LO, 1e-6)

# Degeneracy, nonparabolicity, field heating
N_c = 2 * (m * kT / (2 * pi * hbar**2))**1.5
f = 1 / (np.exp(y * y) * N_c / n_free + 1)
p = wy * y**4 * f * (1 - f)
factor_fermi = np.sum(p / y) * np.sum(p * y) / np.sum(p)**2
mass_shift = 2 * (1 - mass_ratio)**2 / gap_eV * kT / e
s, ws = nodes(40, 0.0, 1.0)
D_phonon = np.sum(ws * 2 * s * 0.5 * (2 * hbar * v_sound * k_T * s)**2) / tau0
D_field = (e * field * hbar * k_T / m)**2 * tau0 / 3
heating = D_field / D_phonon
assert close(heating, (e * field * tau0 / (m * v_sound))**2 / 3, 1e-9)

cm = 1e4                               # m2/Vs to cm2/Vs
print(f"Reduced exact mobility: {exact:.6f}")
print(f"Reduced displaced mobility: {displaced:.6f}")
print(f"Factor from collision matrix: {factor:.6f}")
print(f"32/(9 pi): {32 / (9 * pi):.6f}")
print(f"Displaced estimate below exact: {100 * (1 - 1 / factor):.2f} %")
print(f"Best of 300 random trials / exact: {best_random:.4f}")
for i, value in enumerate(ladder):
    print(f"Trial with {i + 1} polynomial term(s) / exact: {value:.5f}")
print(f"Crossing energy: {x_cross:.4f} kT")
for r, value in power_factor.items():
    print(f"Factor for tau ~ x^({r:+.1f}): {value:.6f}")
print("GaAs, rough typical inputs:")
print(f"Temperature: {T:.0f} K; kT: {kT / e * 1e3:.3f} meV")
print(f"Mass: {mass_ratio} m_e; deformation potential: {Xi_eV:.1f} eV")
print(f"Density: {density / 1e3:.1f} g/cm3; sound: {v_sound / 1e3:.1f} km/s")
print(f"Elastic constant c_l: {c_l / 1e9:.1f} GPa")
print(f"Piezoelectric coupling K^2: {K2}; gap: {gap_eV} eV")
print(f"Permittivity static, high-frequency: {eps_s}, {eps_inf}")
print(f"Optical phonon energy: {E_LO_meV:.0f} meV")
print(f"Free electrons: {n_free / 1e6:.1e} cm^-3")
print(f"Ionised impurities: {n_imp / 1e6:.1e} cm^-3")
print(f"Field: {field / 100:.3f} V/cm")
print("Acoustic deformation-potential channel:")
print(f"tau0 (at E = kT): {tau0 * 1e12:.2f} ps")
print(f"Exact mobility: {mu[0, 0] * cm:.4e} cm2/Vs")
print(f"Displaced mobility: {mu[0, 1] * cm:.4e} cm2/Vs")
print(f"Exact drift velocity: {mu[0, 0] * field:.1f} m/s")
print(f"Displaced drift velocity: {mu[0, 1] * field:.1f} m/s")
print(f"Crossing energy: {x_cross * kT / e * 1e3:.3f} meV")
print("Some neglected effects (no electron-electron collisions; mobilities: exact, displaced, factor):")
labels = ["Piezoelectric alone", "Impurities alone (Born, rough)",
          "Acoustic + piezoelectric", "All three elastic channels (Born, rough)"]
for label, (a, b) in zip(labels, mu[1:]):
    print(f"{label}: {a * cm:.3e}, {b * cm:.3e} cm2/Vs, {a / b:.4f}")
print(f"Mesh-doubling shift of last line: {100 * mesh_shift:.1e} %")
print(f"Acoustic displaced loss rate: {loss_elastic:.3e} 1/s")
print(f"Polar optical displaced loss rate: {rate_LO:.3e} 1/s")
print(f"Optical / acoustic loss rate: {100 * rate_LO / loss_elastic:.2f} %")
print(f"Backscattering phonon energy / kT at E = kT: {phonon_ratio:.3f}")
print(f"Inelastic shift of displaced mobility: {100 * inelastic_shift:+.2f} %")
print(f"n/N_c: {n_free / N_c:.5f}")
print(f"Degeneracy shift of factor: {100 * (factor_fermi / factor - 1):+.4f} %")
print(f"Nonparabolic mass shift at E = kT: {100 * mass_shift:.2f} %")
print(f"Field / phonon energy diffusion at E = kT: {100 * heating:.2f} %")
print("success")
```

Printed output:

```
Reduced exact mobility: 0.752253
Reduced displaced mobility: 0.664670
Factor from collision matrix: 1.131768
32/(9 pi): 1.131768
Displaced estimate below exact: 11.64 %
Best of 300 random trials / exact: 0.9029
Trial with 1 polynomial term(s) / exact: 0.88357
Trial with 2 polynomial term(s) / exact: 0.95720
Trial with 3 polynomial term(s) / exact: 0.97791
Trial with 4 polynomial term(s) / exact: 0.98654
Crossing energy: 2.2635 kT
Factor for tau ~ x^(-0.5): 1.131768
Factor for tau ~ x^(+0.0): 1.000000
Factor for tau ~ x^(+0.5): 1.131768
GaAs, rough typical inputs:
Temperature: 30 K; kT: 2.585 meV
Mass: 0.067 m_e; deformation potential: 8.0 eV
Density: 5.3 g/cm3; sound: 5.2 km/s
Elastic constant c_l: 143.3 GPa
Piezoelectric coupling K^2: 0.0027; gap: 1.5 eV
Permittivity static, high-frequency: 12.9, 10.9
Optical phonon energy: 36 meV
Free electrons: 5.0e+13 cm^-3
Ionised impurities: 1.0e+14 cm^-3
Field: 0.010 V/cm
Acoustic deformation-potential channel:
tau0 (at E = kT): 188.57 ps
Exact mobility: 3.7237e+06 cm2/Vs
Displaced mobility: 3.2902e+06 cm2/Vs
Exact drift velocity: 372.4 m/s
Displaced drift velocity: 329.0 m/s
Crossing energy: 5.852 meV
Some neglected effects (no electron-electron collisions; mobilities: exact, displaced, factor):
Piezoelectric alone: 1.279e+06, 1.130e+06 cm2/Vs, 1.1318
Impurities alone (Born, rough): 5.167e+05, 2.066e+05 cm2/Vs, 2.5007
Acoustic + piezoelectric: 8.735e+05, 8.413e+05 cm2/Vs, 1.0383
All three elastic channels (Born, rough): 2.933e+05, 1.659e+05 cm2/Vs, 1.7678
Mesh-doubling shift of last line: 9.1e-13 %
Acoustic displaced loss rate: 7.979e+09 1/s
Polar optical displaced loss rate: 6.849e+07 1/s
Optical / acoustic loss rate: 0.86 %
Backscattering phonon energy / kT at E = kT: 0.179
Inelastic shift of displaced mobility: +0.47 %
n/N_c: 0.00363
Degeneracy shift of factor: -0.0155 %
Nonparabolic mass shift at E = kT: 0.30 %
Field / phonon energy diffusion at E = kT: 0.30 %
success
```
